## 1. Why the pair term cannot be dropped

An atomic nucleus of finite mass recoils against its electrons, and this changes the energy of the atom. Part of the change contains products of the momenta of different electrons. If each momentum is averaged separately, every product vanishes, because no electron in an orbital of definite angular momentum drifts in any direction. One would then keep only the kinetic energy of the individual electrons. For the total energy of chlorine, in the Hartree–Fock calculation of Section 7, the difference between nuclear masses 35 and 37 would come out 21% too large in magnitude, relative to the value with the pair term included.

Separate averaging fails because the electrons are not independent. In a single determinant the link between them is antisymmetry; a correlated state has further contributions, which are not calculated here. For a determinant of orbitals with definite angular momentum and spin, the pair term reduces to a sum over exchange terms. These connect orbitals of the same spin whose angular momentum quantum numbers $l$ differ by one. Sections 2 to 4 derive that statement and the conditions it needs.

## 2. The operator

Consider $N$ electrons and a point nucleus of mass $M$, without relativistic effects. The algebra uses atomic units, so $\hbar=m_e=1$ and $M$ is measured in electron masses.

Let $\mathbf x_i$ and $\mathbf X$ be the positions of electron $i$ and of the nucleus. When the total momentum of the atom is zero, the wave function depends only on the differences $\mathbf r_i=\mathbf x_i-\mathbf X$. The chain rule gives

$$
\frac{\partial}{\partial\mathbf x_i}=\frac{\partial}{\partial\mathbf r_i},\qquad
\frac{\partial}{\partial\mathbf X}=-\sum_i\frac{\partial}{\partial\mathbf r_i}.
\tag{1}
$$

With $\mathbf p_i=-i\,\partial/\partial\mathbf r_i$, the nuclear momentum is therefore $-\sum_i\mathbf p_i$. Its kinetic energy is

$$
\frac{1}{2M}\Big(\sum_i\mathbf p_i\Big)^2
=\frac{1}{2M}\sum_i\mathbf p_i^2+\frac1M\sum_{i<j}\mathbf p_i\cdot\mathbf p_j .
\tag{2}
$$

The factor 2 from the two orders of each pair has cancelled the $\tfrac12$ in the last term. The average of the first term is the normal mass shift, equal to the electronic kinetic energy divided by $M$. The last term is the mass-polarization operator, and its average is the specific mass shift.

We need the average

$$
K=\Big\langle\Phi\Big|\sum_{i<j}\mathbf p_i\cdot\mathbf p_j\Big|\Phi\Big\rangle ,
\tag{3}
$$

where $\Phi$ is a determinant calculated for an infinitely heavy nucleus. The specific shift is then $K/M$ to first order in $1/M$. In Hartree–Fock theory this is the complete first-order effect of the operator on the energy: the energy is stationary with respect to the orbitals, so their response to the perturbation enters only at second order.

## 3. The average in a determinant

Let $\phi_1,\dots,\phi_N$ be orthonormal spin orbitals, and write

$$
\Phi=\frac{1}{\sqrt{N!}}\sum_P(-1)^P\,\phi_{P1}(1)\,\phi_{P2}(2)\cdots\phi_{PN}(N),
\tag{4}
$$

where $P$ runs over all permutations and $(-1)^P$ is its sign. Exchanging electron labels changes at most the sign of $\Phi$, so each of the $N(N-1)/2$ pairs has the same average. It is enough to calculate the pair 1, 2:

$$
K=\frac{N(N-1)}{2\,N!}\sum_{P,Q}(-1)^{P+Q}
\langle\phi_{P1}|\mathbf p|\phi_{Q1}\rangle\cdot\langle\phi_{P2}|\mathbf p|\phi_{Q2}\rangle
\prod_{k=3}^{N}\delta_{Pk,Qk}.
\tag{5}
$$

The Kronecker deltas are the overlaps of the electrons on which the operator does not act. They force $P$ and $Q$ to agree in positions 3 to $N$. Two choices of $Q$ remain for each $P$. Either $Q=P$, with sign $+1$, or $Q$ has its first two entries interchanged, with sign $-1$.

Call the first two entries of $P$ by the names $a$ and $b$. Each ordered pair $(a,b)$ with $a\ne b$ occurs in $(N-2)!$ permutations, so the prefactor becomes

$$
\frac{N(N-1)}{2}\,\frac{(N-2)!}{N!}=\frac12 .
\tag{6}
$$

The factor $\tfrac12$ turns the sum over ordered pairs into one over distinct pairs:

$$
K=\sum_{a<b}\Big[\langle a|\mathbf p|a\rangle\cdot\langle b|\mathbf p|b\rangle
-\langle a|\mathbf p|b\rangle\cdot\langle b|\mathbf p|a\rangle\Big].
\tag{7}
$$

The first product is the direct term, the second the exchange term.

**The direct term.** Suppose that every orbital has a definite $l$. Under the inversion $\Pi$, which replaces $\mathbf r$ by $-\mathbf r$, such an orbital is multiplied by $(-1)^l$. Momentum changes sign, $\Pi\mathbf p\Pi=-\mathbf p$. Hence

$$
\langle a|\mathbf p|a\rangle=(-1)^{2l}\langle a|\Pi\mathbf p\Pi|a\rangle
=-\langle a|\mathbf p|a\rangle=0 .
\tag{8}
$$

**The exchange term.** Let each orbital also have a definite spin $\sigma_a$. Momentum does not act on spin, so $\langle a|\mathbf p|b\rangle$ contains the factor $\delta_{\sigma_a\sigma_b}$. Because each component of $\mathbf p$ is Hermitian, $\langle b|p_k|a\rangle=\langle a|p_k|b\rangle^*$. Equation (7) becomes

$$
K=-\sum_{a<b}\delta_{\sigma_a\sigma_b}\,|\langle a|\mathbf p|b\rangle|^2,
\qquad |\langle a|\mathbf p|b\rangle|^2\equiv\sum_{k=x,y,z}|\langle a|p_k|b\rangle|^2 .
\tag{9}
$$

Thus $K\le0$ for these determinants. The meaning follows from equation (2): the average of $(\sum_i\mathbf p_i)^2$ equals that of $\sum_i\mathbf p_i^2$ plus $2K$. Antisymmetry correlates the momenta of electrons with equal spin so that, on balance, they partly cancel. The nucleus must balance a smaller total momentum, and its recoil energy is reduced.

## 4. Why $l$ must change by one

Parity already forbids exchange terms between two orbitals whose $l$ are both even or both odd. It would still permit a change of three. To exclude this, we first examine the unit vector $\mathbf n=\mathbf r/r$ and then express the gradient through it.

**The unit vector.** The function $H_l(\mathbf r)=r^lY_{lm}$ is a homogeneous polynomial of degree $l$ that satisfies $\nabla^2H_l=0$. Conversely, a homogeneous harmonic polynomial of degree $l$ has the form $r^lg(\mathbf n)$. Equation (13) below gives $\nabla^2(r^lg)=r^{l-2}[l(l+1)-L^2]g=0$, so $g$ contains only spherical harmonics of that $l$. The product rule gives

$$
\nabla^2(x_kH_l)=2\,\partial_kH_l .
\tag{10}
$$

The derivative $G=\partial_kH_l$ is harmonic and has degree $l-1$, so Euler's relation reads $\mathbf r\cdot\nabla G=(l-1)G$. Using $\nabla^2r^2=6$ and $\nabla r^2=2\mathbf r$,

$$
\nabla^2(r^2G)=6G+4\,\mathbf r\cdot\nabla G=(4l+2)G .
\tag{11}
$$

Comparison of equations (10) and (11) shows that the bracket in

$$
x_kH_l=\Big[x_kH_l-\frac{r^2\partial_kH_l}{2l+1}\Big]+\frac{r^2\partial_kH_l}{2l+1}
\tag{12}
$$

is harmonic. It is homogeneous of degree $l+1$. On the unit sphere, $n_kY_{lm}$ is therefore the sum of a part with $l+1$ and a part with $l-1$. For $l=0$ the second part is zero.

**The gradient.** Applying the product rule to $\nabla^2(\mathbf r\psi)$ gives the commutator $[\nabla^2,\mathbf r]=2\nabla$. In spherical coordinates,

$$
\nabla^2=D-\frac{L^2}{r^2},\qquad D=\partial_r^2+\frac2r\,\partial_r ,
\tag{13}
$$

where $L^2$ acts on angles and has eigenvalue $l(l+1)$. Write $\mathbf r=r\mathbf n$. The operator $D$ commutes with $\mathbf n$, and its commutator with $r$ follows from

$$
D(r\psi)-rD\psi=\Big(r\psi''+2\psi'+2\psi'+\frac{2\psi}{r}\Big)-\big(r\psi''+2\psi'\big)
=2\psi'+\frac{2\psi}{r},
\tag{14}
$$

where primes denote radial derivatives. The operator $L^2$ commutes with $r$, so its part of $[\nabla^2,\mathbf r]$ is $-[L^2,\mathbf n]/r$. After division by 2,

$$
\nabla=\mathbf n\Big(\partial_r+\frac1r\Big)-\frac{1}{2r}[L^2,\mathbf n].
\tag{15}
$$

Since $L^2$ does not change $l$, the only changes come from $\mathbf n$. Thus $\mathbf p=-i\nabla$ also connects $l$ only with $l\pm1$, which proves the selection rule:

$$
\langle a|\mathbf p|b\rangle=0\quad\text{unless}\quad |l_a-l_b|=1 .
\tag{16}
$$

The rule is necessary for a contribution, but not sufficient. For orbitals with definite $m$, the component $n_z$ preserves $m$, while $n_x\pm in_y$ contains $e^{\pm i\phi}$ and changes it by $\pm1$. Hence $|m_a-m_b|\le1$ is also required. In addition, the radial integral must not vanish.

## 5. The size of an exchange term

Let $b$ have the wave function $f(r)Y_{lm}$. In the part of equation (15) that leads to $l'$, the commutator gives the factor $l'(l'+1)-l(l+1)$. This is $2(l+1)$ for $l'=l+1$ and $-2l$ for $l'=l-1$. The radial functions produced by the gradient are therefore

$$
f'-\frac{l}{r}f\quad(l'=l+1),\qquad
f'+\frac{l+1}{r}f\quad(l'=l-1).
\tag{17}
$$

For each pair, call the orbital with the smaller angular momentum $b$, so that $l_a=l+1$. Put $f=P_b/r$. Then $f'=P_b'/r-P_b/r^2$, and the first expression becomes $[P_b'-(l+1)P_b/r]/r$. The radial function of $a$ is $P_a/r$, and the volume element supplies $r^2$, which cancels both factors $1/r$. Hence

$$
\langle a|\nabla|b\rangle=R_{ab}\,\langle Y_a|\mathbf n|Y_b\rangle,\qquad
R_{ab}=\int_0^\infty P_a\Big(P_b'-\frac{l+1}{r}P_b\Big)dr .
\tag{18}
$$

The angular factor can be summed over a complete subshell. On the unit sphere, the radial derivative of $H_l$ is $lY_{lm}$. The integral of its squared angular gradient is $l(l+1)$, by integration by parts. Therefore

$$
\int|\nabla H_l|^2d\Omega=l^2+l(l+1)=l(2l+1).
\tag{19}
$$

By equation (12), the $l-1$ parts of the three functions $n_kY_{lm}$ have a total squared norm of $l(2l+1)/(2l+1)^2=l/(2l+1)$. The total for both parts is 1, because $\sum_kn_k^2=1$, and the two parts are orthogonal. The $l+1$ parts consequently have squared norm $(l+1)/(2l+1)$. Summing over the $2l+1$ values of $m_b$ gives

$$
\sum_{m_a,m_b}|\langle a|\mathbf p|b\rangle|^2=(l+1)R_{ab}^2 .
\tag{20}
$$

This holds for one spin direction when all orbitals in each subshell share the same radial function. If both subshells are full and the two spins have equal radial functions, their contribution to $K$ is $-2(l+1)R_{ab}^2$.

For an s orbital and a real p orbital there is a simpler form. The orbital p$_z$ is connected to s by $n_z$ only, because the other two angular integrands are odd in $x$ or $y$. The three directions are equivalent, so equation (20) with $l=0$ gives

$$
|\langle \mathrm{p}_z|\mathbf p|\mathrm{s}\rangle|^2=\frac{R^2}{3}.
\tag{21}
$$

A determinant containing only s orbitals has $K=0$. In a single determinant whose orbitals are kept purely s, the configurations $1s^2$ and $1s^22s^2$ therefore have no specific mass shift.

## 6. When the conditions are not met

Two electrons suffice to show what changes when the state needs more than one determinant, or when an orbital lacks definite parity. Let $s$ and $z$ be real, normalized s and p$_z$ orbitals, and define the real number $d=\langle s|\partial_z|z\rangle$. Then $\langle s|p_z|z\rangle=-id$. For same-spin electrons in these orbitals, equation (9) gives $K=-d^2$. For opposite spins in one determinant, it gives zero.

A singlet with one electron in each orbital is different. It needs two determinants, and its spatial part is $[s(1)z(2)+z(1)s(2)]/\sqrt2$. The direct products vanish by parity. The two cross products, each with weight $\tfrac12$, now enter with a plus sign:

$$
K_{\text{singlet}}=\tfrac12\big(|\langle s|\mathbf p|z\rangle|^2+|\langle z|\mathbf p|s\rangle|^2\big)=+d^2 .
\tag{22}
$$

Opposite-spin electrons therefore contribute here, and $K$ is positive. Equation (9) cannot be carried over to a state of several determinants.

Definite parity matters too. The complex orbital $c=(s+iz)/\sqrt2$ has

$$
\langle c|p_z|c\rangle=\tfrac12\big[i(-id)-i(id)\big]=d .
\tag{23}
$$

If $c$ is occupied by two electrons of opposite spin, exchange is absent but the direct term equals $+d^2$. With Gaussian orbitals of exponents 3.21 and 2.14 Å$^{-2}$, the four values of $K/m_e$ are $-22.1$, 0, $+22.1$ and $+22.1$ eV, in the order discussed.

Real orbitals of mixed $l$ are an intermediate case. For a real orbital $\phi$ that vanishes at infinity, $\int\phi\nabla\phi\,d^3r=\tfrac12\int\nabla(\phi^2)\,d^3r=0$. The direct term vanishes even without definite parity, but the rule (16) no longer applies to the orbitals as they stand.

Such mixing is harmless if it only combines occupied orbitals of the same spin. A unitary change among them multiplies the determinant by a phase and leaves $K$ unchanged. One can then return to orbitals of definite $l$. Only the division of $K$ into pairs depends on the choice.

## 7. Chlorine

The example is a neutral chlorine atom in unrestricted Hartree–Fock theory, in which spin-up and spin-down electrons may have different spatial orbitals. There are 9 spin-up and 8 spin-down electrons, and the vacancy is in the spin-down 3p$_z$ orbital. The basis contains the uncontracted s and p functions of cc-pVTZ.

The omission of d and f functions is deliberate. The vacancy makes the electron cloud nonspherical, so an s orbital is coupled to d functions. For the spin-down 3s orbital and one d function of exponent 3.57 Å$^{-2}$, the coupling is 1.4 eV, not zero. A larger basis would let the orbitals mix different $l$. In the solution used here, each orbital is built from s functions only or from p functions only, and the mean field does not couple the two kinds. Every orbital therefore has a definite $l$.

Of the $17\times16/2=136$ electron pairs, the rules leave $3\times6=18$ spin-up and $3\times5=15$ spin-down pairs. Their contributions to $K/m_e$, in eV, are:

| Subshells | Spin up | Spin down | Sum |
|---|---:|---:|---:|
| 1s–2p | −985.7 | −983.1 | −1968.7 |
| 1s–3p | −60.0 | −38.5 | −98.5 |
| 2s–2p | −23.4 | −23.7 | −47.1 |
| 2s–3p | −22.5 | −14.5 | −37.0 |
| 3s–2p | −13.8 | −13.8 | −27.6 |
| 3s–3p | −14.1 | −9.4 | −23.5 |

The unrounded contributions add to $K/m_e=-2202.4$ eV, or $-80.94$ hartree. The 1s–2p pairs supply $1968.7/2202.4=89\%$ of it.

One entry can be followed through equation (21). For spin-up 1s and 2p$_z$, the radial integral is $R=11.369$ Å$^{-1}$. One hartree is 27.211 eV, and one inverse square bohr is 3.5711 Å$^{-2}$, so $\hbar^2/m_e=27.211/3.5711=7.620$ eV Å$^2$. Thus

$$
\frac{\hbar^2R^2}{3m_e}=\frac{7.620\times(11.369)^2}{3}\ \text{eV}=328.3\ \text{eV}.
\tag{24}
$$

Three equal terms would give 984.9 eV, slightly less than the 985.7 eV in the table. The 1s orbital and the factor $\tfrac13$ are common to all three, so the difference must come from the radial functions: those of 2p$_x$ and 2p$_y$ differ slightly from that of 2p$_z$.

The total can be checked without equation (9). Displace all electrons by a distance $u$ along axis $k$. The overlap of $\Phi$ with its displaced copy is

$$
F_k(u)=\langle\Phi|e^{-iu\sum_ip_{i,k}}|\Phi\rangle,\qquad
-F_k''(0)=\Big\langle\Big(\sum_ip_{i,k}\Big)^2\Big\rangle .
\tag{25}
$$

For a determinant, $F_k$ is the product of two determinants of orbital overlaps, one for each spin. Adding the three values of $-F_k''(0)$, subtracting $\langle\sum_i\mathbf p_i^2\rangle$ and halving the result gives $K$, by equation (2). The numerical check finds $-2202.4$ eV again.

For the mass shifts, take nuclear masses of 35 and 37 atomic mass units, rounded from the actual masses. The first equals 63,801 electron masses, so the specific shift is $-2202.4/63801=-0.0345$ eV. The electronic kinetic energy is 12,503 eV, which gives a normal shift of $12503/63801=+0.1960$ eV. The specific shift cancels 18% of the normal one.

For mass 37, or 67,447 electron masses, the two shifts are $-0.0327$ and $+0.1854$ eV. From mass 35 to mass 37, the specific part therefore changes by $+1.87$ meV and the normal part by $-10.59$ meV. Their sum, taken before rounding, is $-8.73$ meV. Keeping only the normal part overstates the magnitude by $1.87/8.73=21\%$, the error quoted at the start.

These numbers concern the total energy in this model. A spectral line depends on the difference between two levels. Even if both have negative $K$, that difference can have either sign, so the sign found here does not fix the specific mass shift of a line.

## Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
Sum over m and components of |<a|p|b>|^2, divided by R^2 (no unit):
  l = 0 and 1: 1.000000
  l = 1 and 2: 2.000000
  l = 2 and 3: 3.000000
  l = 3 and 4: 4.000000
Two electrons in model s and p_z Gaussians, <p1.p2>/m_e in eV:
  exponents s, p: 3.2140, 2.1426 angstrom^-2
  g = |<s|p|p_z>|^2/m_e: 22.1142 eV
  determinant, same spin: -22.1142 eV
  determinant, opposite spin: 0.0000 eV (magnitude)
  two-determinant singlet: 22.1142 eV
  complex mixture (s + i p_z)/sqrt2, doubly occupied: 22.1142 eV
Chlorine atom, UHF, uncontracted s and p functions of cc-pVTZ:
  s and p radial functions: 15 and 9
  spin-up and spin-down electrons: 9 and 8
  total energy: -12503.062 eV
  kinetic energy: 12503.082 eV
  3s (spin down) coupling to a d function of exponent 3.5711 angstrom^-2: 1.3882 eV
Contributions to <sum p_i.p_j>/m_e, spin up / spin down / both, in eV:
  1s-2p: -985.686 / -983.052 / -1968.738
  1s-3p: -59.976 / -38.543 / -98.519
  2s-2p: -23.398 / -23.656 / -47.054
  2s-3p: -22.457 / -14.493 / -36.950
  3s-2p: -13.820 / -13.780 / -27.599
  3s-3p: -14.125 / -9.408 / -23.532
  total, exchange formula: -2202.392 eV
  total, displaced determinant: -2202.392 eV
  total, exchange formula, converted: -80.93643 hartree
  R for 1s-2p_z, spin up: 11.36889 angstrom^-1
  R^2/(3 m_e) for this pair: 328.2977 eV
  |<1s|p|2p_z>|^2/m_e from 3D integrals: 328.2977 eV
Nuclear mass 35 u = 63801.1 electron masses:
  specific mass shift: -0.0345197 eV
  normal mass shift: 0.1959697 eV
Nuclear mass 37 u = 67446.9 electron masses:
  specific mass shift: -0.0326537 eV
  normal mass shift: 0.1853767 eV
Specific shift, mass 37 minus mass 35: 0.0018659 eV
Normal shift, mass 37 minus mass 35: -0.0105930 eV
done: every assertion held
```
